Standard error of a flat-band intercept extrapolated to zero oxide thickness

**Problem**

The effective work function of a metal gate can be found from the flat-band voltages of capacitors that differ in oxide thickness. A straight line is fitted to voltage against thickness and extrapolated to zero thickness.

A metal gate lies on 2 nm of HfO₂, which lies on SiO₂ of stepped thickness on p-type silicon. The total equivalent oxide thicknesses are t₁ = 2 nm, t₂ = 4 nm and t₃ = 6 nm, taken as exact. Each flat-band voltage, measured at the gate relative to the silicon, has an independent random error of zero mean and standard deviation s = 10 mV. The insulator charge is a fixed positive charge Q_f per area at the Si/SiO₂ interface, the same on all three samples.

(a) Show that the flat-band voltage is linear in t, and say what the intercept and the slope mean.

(b) Show that the intercept of the unweighted least-squares line has a standard error of about 15 mV.

(c) Can another choice of weights do better? What changes if the slope is known, or if the errors are correlated?

(d) The readings are −435, −465 and −480 mV. Find the effective work function and the fixed-charge density with their random errors. For silicon at T = 300 K take the electron affinity χ = 4.05 eV, gap E_g = 1.12 eV, acceptor density N_A = 10¹⁷ cm⁻³ and intrinsic density n_i = 10¹⁰ cm⁻³. The relative permittivity is 3.9 for SiO₂ and 20 for HfO₂.

(e) Estimate how far effects outside the model could move the result.

**Solution**

**(a) The straight line**

Let x run from the gate to the silicon, and let D be the electric displacement along x. At flat band the field in the silicon is zero. Gauss's law across the charged Si/SiO₂ interface gives

D(silicon) − D(insulator) = Q_f, so D(insulator) = −Q_f.

The minus sign says that the field of a positive charge points back towards the gate. There is no other charge in the insulator, so D has this value in both layers. With layer thicknesses d_j and permittivities ε_j, the potential of the gate side minus that of the silicon side is

Δψ = ∫ (D/ε) dx = −Q_f Σ d_j/ε_j = −Q_f t/ε_ox.

Here ε_ox is the permittivity of SiO₂, and t = Σ d_j ε_ox/ε_j is the equivalent oxide thickness: the thickness of SiO₂ with the same capacitance per area.

The applied voltage V fixes the difference of the two Fermi energies, E_F(gate) − E_F(silicon) = −eV, where e is the positive elementary charge. Measure energies from the vacuum level on the silicon side. The silicon Fermi energy is then −Φ_s, where Φ_s is the silicon work function. The gate Fermi energy is −Φ_eff − eΔψ, because a higher potential lowers an electron's energy. Therefore

−eV = −Φ_eff − eΔψ + Φ_s,

V = (Φ_eff − Φ_s)/e − Q_f t/ε_ox.

This has the form V = a + bt, with

a = (Φ_eff − Φ_s)/e, b = −Q_f/ε_ox.

By the convention used here, Φ_eff includes the potential steps of any interface dipoles in the stack, taken to be the same on all samples. It does not include the effect of Q_f, which the extrapolation removes. The point t = 0 is a mathematical limit of the line. No sample is made there, and the HfO₂ alone already contributes 2 × 3.9/20 = 0.39 nm.

**(b) The standard error**

Each reading is V_i = a + bt_i + e_i, where e_i is its error. Write â and b̂ for the estimates that minimize

R = Σ (V_i − â − b̂t_i)².

Setting the derivative with respect to â to zero gives ΣV_i = 3â + b̂Σt_i. After division by three,

â = V̄ − b̂m,

where V̄ is the mean reading and m = (2 + 4 + 6)/3 = 4 nm is the mean thickness.

The derivative with respect to b̂ gives Σ t_i(V_i − â − b̂t_i) = 0. The first condition says that the residuals sum to zero, so m times that sum may be subtracted:

Σ (t_i − m)(V_i − â − b̂t_i) = 0.

The term in â vanishes because Σ(t_i − m) = 0. For the same reason Σ(t_i − m)t_i equals

S = Σ (t_i − m)² = 4 + 0 + 4 = 8 nm².

Hence

b̂ = Σ (t_i − m)V_i/S.

Inserting this in â = V̄ − b̂m makes the intercept a weighted sum of the readings:

â = Σ c_i V_i, c_i = 1/3 − m(t_i − m)/S.

The three weights are

c₁ = 1/3 + 4 × 2/8 = 4/3,

c₂ = 1/3,

c₃ = 1/3 − 4 × 2/8 = −2/3.

They obey Σc_i = 1 and Σc_i t_i = 8/3 + 4/3 − 4 = 0. Thus â = a + Σc_i e_i, and since the errors have zero mean, the estimate is unbiased.

The variance of â is the mean of (Σc_i e_i)². Independence and zero mean remove the cross terms, which leaves

var(â) = s² Σc_i² = s² (16 + 1 + 4)/9 = (7/3)s².

The standard error is therefore

σ_a = s√(7/3) = 10 mV × 1.528 = 15.28 mV,

which is about 15 mV, as was to be shown.

A simple case makes the averaging visible. Let each error be +10 or −10 mV with equal probability. The intercept error is then (10/3)(±4 ± 1 ± 2) mV, with independent signs. The eight equally likely sums in the bracket are ±7, ±5, ±3 and ±1. Their mean square is (49 + 25 + 9 + 1)/4 = 21, and (10/3)√21 mV is again 15.28 mV.

The error exceeds that of a single reading because the line is used outside the range of the data. The form â = V̄ − b̂m separates the two sources. The mean has standard error s/√3 = 5.77 mV. The slope has standard error s/√S = 3.54 mV/nm, which the distance of 4 nm turns into 14.14 mV. The covariance of V̄ and b̂ is s²Σ(t_i − m)/(3S) = 0, so the squares add:

σ_a² = s²(1/3 + m²/S) = (5.77 mV)² + (14.14 mV)² = (15.28 mV)².

Most of the variance comes from the slope. Multiplying all thicknesses by one factor leaves m²/S unchanged, so such a change does not help at fixed s. A wider spread at the same mean thickness does help, because it raises S.

The standard error needs no particular error distribution. If the errors are normal, so is their weighted sum, and the interval â ± 1.96σ_a, or ±29.9 mV, contains the true intercept with 95 % probability.

**(c) Other weights, a known slope, and correlated errors**

Any linear estimate that is unbiased for all a and b must have weights that satisfy Σc_i = 1 and Σc_i t_i = 0. Two such sets differ by numbers d_i with Σd_i = 0 and Σd_i t_i = 0. For the present thicknesses these conditions give d = u(1, −2, 1), with u any number. The cross term with the least-squares weights is

4/3 − 2/3 − 2/3 = 0,

so the variance becomes

s²(7/3 + 6u²).

It is smallest at u = 0. Among unbiased linear estimates, the least-squares intercept is thus the best for independent errors of equal size. A line through the outer two points has weights 3/2, 0 and −1/2, which means u = 1/6. Its standard error is s√(5/2) = 15.81 mV. The middle sample therefore lowers the random error very little; its use is to check for curvature. With 10 mV errors only a strong curvature shows, because the combination V₁ − 2V₂ + V₃, which is zero on a straight line with equal steps, has a standard error of s√6 = 24.5 mV.

If the slope is known exactly from another measurement, the intercept is V̄ − bm with b fixed. The slope contribution disappears and the standard error falls to 5.77 mV.

Now let b be fitted again, and let every pair of errors have correlation coefficient ρ, with the standard deviation of each reading held at s. The cross terms survive:

var(â) = s²[Σc_i² + ρ((Σc_i)² − Σc_i²)] = s²[(7/3)(1 − ρ) + ρ].

At ρ = 0 this is the earlier result. At ρ = 1 all readings share one error, the whole line moves up or down, and the standard error is 10 mV. Correlation can also raise the error: at ρ = −1/2 it is 17.3 mV, and the worst pattern of unequal correlations, in which the third error is opposite to the other two, gives sΣ|c_i| = 23.3 mV. The stated 15 mV thus relies on uncorrelated errors, which independence ensures. Averaging N independent readings on every sample divides the independent error by √N, but leaves a shared error untouched.

**(d) The readings**

The mean reading is −460 mV. The slope and intercept are

b̂ = [(−2)(−435) + (2)(−480)]/8 = −90/8 = −11.25 mV/nm,

â = −460 + 11.25 × 4 = −415 mV.

The residuals, reading minus line, are +2.5, −5 and +2.5 mV. They are smaller than 10 mV, but this does not show that the intercept is good to a few millivolts. The residuals depend on the errors only through e₁ − 2e₂ + e₃, and the vanishing cross term in part (c) means that this combination is uncorrelated with the intercept error. For example, errors of +10, 0 and −10 mV leave no residual at all, yet they move the intercept by 4/3 × 10 + 2/3 × 10 = 20 mV. The standard error here rests on the known s, not on the scatter of three points about a line with two fitted parameters.

In p-type silicon the Fermi level lies below midgap. With all acceptors ionized, Boltzmann statistics and the intrinsic level at midgap,

Φ_s = χ + E_g/2 + kT ln(N_A/n_i) = 4.05 + 0.56 + 0.417 = 5.027 eV,

where k is Boltzmann's constant. The effective work function is

Φ_eff = Φ_s + eâ = 5.027 − 0.415 = 4.612 eV.

With Φ_s held fixed, the random standard error is 0.015 eV.

The fixed-charge density is N_f = Q_f/e = −ε_ox b̂/e. A slope of −11.25 mV/nm is −1.125 × 10⁷ V/m, and ε_ox = 3.45 × 10⁻¹¹ F/m. This gives N_f = 2.42 × 10¹¹ cm⁻², with a standard error of 0.76 × 10¹¹ cm⁻². The charge is known only to about 30 % of its value, because its relative error is that of the slope.

**(e) Effects outside the model**

Some effects add random spread. An independent thickness error of 0.1 nm acts, to first order, like a voltage error of 0.1 × 11.25 = 1.1 mV on each sample, and adds a spread of 1.7 mV to the intercept. An independent 10 % variation of N_f gives voltage errors of 2.25, 4.5 and 6.75 mV. Multiplied by the sizes of the weights, these become 3.0, 1.5 and 4.5 mV, whose squares add to a spread of 5.6 mV. Together with the reading errors the total is 16.4 mV, so the 15 mV is not much changed.

Other effects shift the answer and are not covered by the standard error:

- A reading error of +10 mV common to all samples shifts the intercept by +10 mV, since the weights sum to one.
- A positive charge of 10¹² cm⁻² at the HfO₂/SiO₂ interface acts across the HfO₂ alone. Because that layer has the same thickness on all samples, the charge leaves the slope unchanged and shifts the intercept by −18 mV.
- If the thinnest sample alone lies 30 mV below the line, its weight of 4/3 turns this into −40 mV. The combination V₁ − 2V₂ + V₃ changes by only −30 mV, or 1.2 of its standard errors, so a test at the 95 % level would detect it only about one time in four.
- A uniform positive charge of 5 × 10¹⁷ cm⁻³ in the SiO₂ adds a term quadratic in t. It shifts the fitted intercept by +16 mV, while V₁ − 2V₂ + V₃ changes by only −9 mV.
- If all true thicknesses are 0.4 nm larger than assumed, the corrected intercept is 4.5 mV higher.

An error in the assumed electron affinity also passes in full into Φ_s and Φ_eff. So does a displacement of the intrinsic level from midgap. It lies below midgap by (kT/2) ln(N_c/N_v), where N_c and N_v are the effective densities of states of the conduction and valence bands. This is zero for equal densities. Tabulated densities differ, and even the sign depends on the set chosen. The given n_i and E_g fix √(N_cN_v) = 2.6 × 10¹⁹ cm⁻³. A ratio N_c/N_v of 2.7 then means N_v = 1.6 × 10¹⁹ cm⁻³ and raises Φ_s by 13 meV, nearly as much as the random standard error, while N_v = 3 × 10¹⁹ cm⁻³ means a ratio of 0.73 and lowers Φ_s by 4 meV. The following effects are small for these numbers. Doping 10 % higher than assumed raises Φ_s by 2.5 meV. A temperature 5 K higher lowers it by 3.0 meV, with the gap held fixed and n_i varied as T^(3/2) exp(−E_g/2kT). The first correction to Boltzmann statistics is kT N_A/(2^(3/2) N_v). With N_v roughly 3 × 10¹⁹ cm⁻³ it is 0.03 meV. Incomplete ionization matters more: for a boron level 45 meV above the valence band with degeneracy 4, it lowers Φ_s by about 2 meV at this N_v, and by about 4 meV if N_v is 1 × 10¹⁹ cm⁻³. A leakage current density of 0.01 A/cm² through an area of 10⁻⁴ cm² and a series resistance of 100 Ω drops 0.1 mV; on the thinnest sample alone this shifts the intercept by 0.13 mV. The SiO₂ field at flat band is 0.11 MV/cm, far below a breakdown field of roughly 10 MV/cm.

The material parameters are rough typical values for a metal gate on HfO₂/SiO₂, while the readings are chosen for the exercise. The resulting 4.61 eV lies near the silicon midgap energy, χ + E_g/2 = 4.61 eV below vacuum. Equivalent thicknesses of 4 and 6 nm are well above the roughly 1 nm of advanced logic transistors; they serve here to determine the slope. The model assumes that charge and dipoles stay the same as the SiO₂ is thinned. If they change at the thin end, the flat-band voltage there departs from the line; a drop of this kind is called flat-band roll-off. The assumed 30 mV departure would move the inferred work function by 40 meV, more than twice the random standard error. A small random error therefore supports the extracted work function only if the straight-line model holds over the thicknesses used. A straight line alone is not enough: a shared reading error or a constant charge at the HfO₂/SiO₂ interface shifts the intercept without bending the line.

Numbers in the example were calculated in double precision.
